# Radiative collapse time of the classical hydrogen atom: a numerical check

```python
"""
Result under test: a classical electron on a circular orbit of radius a0
around a fixed proton, losing energy at Larmor's rate, reaches the centre in
    T = a0^3 / (4 r_e^2 c),
with r_e the classical electron radius and c the speed of light.
In atomic units (m = e = hbar = 1, c = 1/alpha, r_e = 1/c^2): T = c^3/4.
Other symbols: r orbit radius, v orbital speed, E orbital energy,
P radiated power, N number of revolutions before collapse.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp

c_au = 1.0 / sc.fine_structure
bohr = sc.physical_constants["Bohr radius"][0]
r_e = sc.physical_constants["classical electron radius"][0]
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
time_au = sc.physical_constants["atomic unit of time"][0]
angstrom = sc.angstrom


# --- Larmor's rate from the retarded potentials of the orbiting charge ------
def retarded_potentials(points, time, radius, c):
    """Lorenz-gauge potentials (Gaussian form) of a charge -1 on a circle."""
    omega = radius ** -1.5
    t_ret = time - np.linalg.norm(points, axis=1) / c
    for _ in range(15):
        angle = omega * t_ret
        source = radius * np.column_stack(
            (np.cos(angle), np.sin(angle), np.zeros_like(angle)))
        t_ret = time - np.linalg.norm(points - source, axis=1) / c
    angle = omega * t_ret
    zero = np.zeros_like(angle)
    source = radius * np.column_stack((np.cos(angle), np.sin(angle), zero))
    velocity = radius * omega * np.column_stack(
        (-np.sin(angle), np.cos(angle), zero))
    separation = points - source
    distance = np.linalg.norm(separation, axis=1)
    phi = -1.0 / (distance - np.sum(separation * velocity, axis=1) / c)
    return phi, phi[:, None] * velocity / c


def radiated_power(radius, c, sphere=2000.0, step=0.5):
    """Poynting flux through a sphere, fields by central differences."""
    cosines, weights = np.polynomial.legendre.leggauss(12)
    azimuths = 2 * np.pi * np.arange(24) / 24
    cos_t, azi = [g.ravel() for g in
                  np.meshgrid(cosines, azimuths, indexing="ij")]
    solid_angle = np.repeat(weights, 24) * 2 * np.pi / 24
    sin_t = np.sqrt(1 - cos_t ** 2)
    normal = np.column_stack((sin_t * np.cos(azi), sin_t * np.sin(azi), cos_t))
    points = sphere * normal
    grad_phi, grad_a = [], []
    for axis in range(3):
        shift = np.zeros(3)
        shift[axis] = step
        phi_p, a_p = retarded_potentials(points + shift, 0.0, radius, c)
        phi_m, a_m = retarded_potentials(points - shift, 0.0, radius, c)
        grad_phi.append((phi_p - phi_m) / (2 * step))
        grad_a.append((a_p - a_m) / (2 * step))
    dt = step / c
    a_later = retarded_potentials(points, dt, radius, c)[1]
    a_earlier = retarded_potentials(points, -dt, radius, c)[1]
    electric = -np.column_stack(grad_phi) - (a_later - a_earlier) / (2 * dt * c)
    magnetic = np.column_stack((grad_a[1][:, 2] - grad_a[2][:, 1],
                                grad_a[2][:, 0] - grad_a[0][:, 2],
                                grad_a[0][:, 1] - grad_a[1][:, 0]))
    flux = np.sum(np.cross(electric, magnetic) * normal, axis=1)
    return c / (4 * np.pi) * sphere ** 2 * np.sum(solid_angle * flux)


flux_ratios = []
for radius in (1.0, 0.5):
    larmor = 2 / (3 * c_au ** 3 * radius ** 4)
    flux_ratios.append(radiated_power(radius, c_au) / larmor)
    # tolerance covers the omitted (v/c)^2 terms and difference errors
    assert abs(flux_ratios[-1] - 1) < 1e-3

# --- Spiral from the equation of motion, no circle imposed ------------------
c_model = 15.0   # small light speed: stronger damping, fewer turns
damping = 2 / (3 * c_model ** 3)


def motion(_, state):
    """Coulomb force plus damping times its time derivative on the path."""
    x, y, vx, vy, _angle = state
    r2 = x * x + y * y
    r3 = r2 ** 1.5
    radial = 3 * (x * vx + y * vy) / (r2 * r3)
    ax = -x / r3 + damping * (-vx / r3 + radial * x)
    ay = -y / r3 + damping * (-vy / r3 + radial * y)
    return [vx, vy, ax, ay, (x * vy - y * vx) / r2]


def crossing(target, stop):
    def event(_, state):
        return np.hypot(state[0], state[1]) - target
    event.direction = -1
    event.terminal = stop
    return event


targets = (0.8, 0.5, 0.3)
model_time = c_model ** 3 / 4
path = solve_ivp(motion, (0, model_time),
                 [1.0, 0.0, -4 / (3 * c_model ** 3), 1.0, 0.0],
                 method="DOP853", rtol=1e-10, atol=1e-12,
                 events=[crossing(s, s == targets[-1]) for s in targets])
spiral_rows = []
for target, times, states in zip(targets, path.t_events, path.y_events):
    assert len(times) > 0
    turns = states[0][4] / (2 * np.pi)
    time_formula = model_time * (1 - target ** 3)
    turns_formula = c_model ** 3 / (4 * np.pi) * (1 - target ** 1.5)
    assert abs(times[0] / time_formula - 1) < 1e-3
    assert abs(turns / turns_formula - 1) < 1e-3
    spiral_rows.append((target, times[0], time_formula, turns, turns_formula))
x, y, vx, vy, _ = path.y_events[-1][0]
ang_mom = x * vy - y * vx
dist = np.hypot(x, y)
eccentricity = np.hypot(vy * ang_mom - x / dist, -vx * ang_mom - y / dist)
assert eccentricity < 0.01
inward_ratio = -(x * vx + y * vy) / ang_mom
inward_formula = 4 / (3 * c_model ** 3 * targets[-1] ** 1.5)
assert abs(inward_ratio / inward_formula - 1) < 0.02

# --- Collapse time and turns by quadrature in SI units ----------------------
coulomb = sc.e ** 2 / (4 * np.pi * sc.epsilon_0)


def speed_si(r):
    return np.sqrt(coulomb / (sc.m_e * r))


def energy_si(r):
    return 0.5 * sc.m_e * speed_si(r) ** 2 - coulomb / r


def power_si(r):
    acceleration = speed_si(r) ** 2 / r
    return sc.e ** 2 * acceleration ** 2 / (6 * np.pi * sc.epsilon_0 * sc.c ** 3)


def time_per_scaled_radius(s):
    r, h = s * bohr, 1e-4 * s * bohr
    slope = (energy_si(r + h) - energy_si(r - h)) / (2 * h)
    return bohr * slope / power_si(r)


time_quad = quad(time_per_scaled_radius, 0, 1)[0]
turns_quad = quad(lambda s: time_per_scaled_radius(s) * speed_si(s * bohr)
                  / (2 * np.pi * s * bohr), 0, 1)[0]
collapse = bohr ** 3 / (4 * r_e ** 2 * sc.c)
revolutions = c_au ** 3 / (4 * np.pi)
assert abs(time_quad / collapse - 1) < 1e-6
assert abs(turns_quad / revolutions - 1) < 1e-6
assert abs(c_au ** 3 / 4 * time_au / collapse - 1) < 1e-7
assert abs(collapse - 1.6e-11) < 0.05e-11
power_start = power_si(bohr) / sc.e
energy_start = energy_si(bohr) / sc.e
period_start = 2 * np.pi * bohr / speed_si(bohr)
naive_time = -energy_start / power_start
assert abs(naive_time / time_quad - 3) < 1e-5


# --- Effect of relativity on the total time ---------------------------------
def relativistic_time_density(r):
    """|dt/dr| for relativistic circular orbits and relativistic power."""
    u = 1 / (c_au ** 2 * r)
    gamma = (u + np.sqrt(u * u + 4)) / 2
    energy_slope = (1 - u / np.sqrt(u * u + 4)) / (2 * r * r)
    acceleration = 1 / (gamma * r * r)
    return energy_slope / (2 * gamma ** 4 * acceleration ** 2 / (3 * c_au ** 3))


relativistic_time = quad(relativistic_time_density, c_au ** -2, 1,
                         epsabs=0, epsrel=1e-11)[0] * time_au
relativistic_shift = relativistic_time / time_quad - 1
shift_formula = -9 / (4 * c_au ** 2)
assert abs(relativistic_shift / shift_formula - 1) < 0.02

# --- Printed numbers --------------------------------------------------------
print("INPUTS")
print(f"Bohr radius a0 = {bohr / angstrom:.6f} angstrom")
print(f"classical electron radius r_e = {r_e / angstrom:.5e} angstrom")
print(f"speed of light = {sc.c / angstrom:.5e} angstrom/s")
print(f"speed of light = {c_au:.4f} atomic units")
print("START OF THE FALL, r = a0")
print(f"orbital energy = {energy_start:.4f} eV")
print(f"radiated power = {power_start:.4e} eV/s")
print(f"orbital period = {period_start:.4e} s")
print(f"energy lost in first revolution = {power_start * period_start:.3e} eV")
print(f"naive time |E|/P = {naive_time:.4e} s")
print("COLLAPSE")
print(f"T from formula = {collapse:.5e} s")
print(f"T from SI quadrature = {time_quad:.5e} s")
print(f"T = {c_au ** 3 / 4:.5e} atomic units of time")
print(f"revolutions, formula = {revolutions:.4e}")
print(f"revolutions, quadrature = {turns_quad:.4e}")
print("COURSE OF THE FALL: t/T, radius (angstrom), energy (eV)")
for fraction in (0.5, 0.9, 0.99):
    r_now = (1 - fraction) ** (1 / 3)
    print(f"  {fraction:.2f}  {r_now * bohr / angstrom:.4f}"
          f"  {-hartree_ev / (2 * r_now):.2f}")
print("LIMITS OF VALIDITY")
print(f"v/c at a0 = {1 / c_au:.5f}")
print(f"inward/orbital speed at a0 = {4 / (3 * c_au ** 3):.3e}")
print(f"inward/orbital speed formula at r_e = {4 / (3 * c_au**3 * c_au**-3):.3f}")
r_fast = 100 * r_e
print(f"radius where v/c = 0.1: {r_fast / angstrom:.4e} angstrom")
print(f"time left at that radius = {collapse * (r_fast / bohr) ** 3:.3e} s")
print(f"relativistic shift of T, quadrature = {relativistic_shift:.4e}")
print(f"relativistic shift of T, -9/(4c^2) = {shift_formula:.4e}")
print("TESTS")
print(f"field flux / Larmor power at r = a0: {flux_ratios[0]:.6f}")
print(f"field flux / Larmor power at r = a0/2: {flux_ratios[1]:.6f}")
print(f"spiral with model c = {c_model:.0f} atomic units, start r = 1:")
print("  r, time, formula (atomic units), turns, formula")
for row in spiral_rows:
    print("  {:.1f}  {:.3f}  {:.3f}  {:.3f}  {:.3f}".format(*row))
print(f"eccentricity at r = {targets[-1]}: {eccentricity:.2e}")
print(f"inward/orbital speed there = {inward_ratio:.4e}")
print(f"inward/orbital speed, formula = {inward_formula:.4e}")
print("all assertions hold")
```

Output:

```
INPUTS
Bohr radius a0 = 0.529177 angstrom
classical electron radius r_e = 2.81794e-05 angstrom
speed of light = 2.99792e+18 angstrom/s
speed of light = 137.0360 atomic units
START OF THE FALL, r = a0
orbital energy = -13.6057 eV
radiated power = 2.9143e+11 eV/s
orbital period = 1.5198e-16 s
energy lost in first revolution = 4.429e-05 eV
naive time |E|/P = 4.6685e-11 s
COLLAPSE
T from formula = 1.55618e-11 s
T from SI quadrature = 1.55618e-11 s
T = 6.43345e+05 atomic units of time
revolutions, formula = 2.0478e+05
revolutions, quadrature = 2.0478e+05
COURSE OF THE FALL: t/T, radius (angstrom), energy (eV)
  0.50  0.4200  -17.14
  0.90  0.2456  -29.31
  0.99  0.1140  -63.15
LIMITS OF VALIDITY
v/c at a0 = 0.00730
inward/orbital speed at a0 = 5.181e-07
inward/orbital speed formula at r_e = 1.333
radius where v/c = 0.1: 2.8179e-03 angstrom
time left at that radius = 2.350e-18 s
relativistic shift of T, quadrature = -1.1982e-04
relativistic shift of T, -9/(4c^2) = -1.1982e-04
TESTS
field flux / Larmor power at r = a0: 1.000103
field flux / Larmor power at r = a0/2: 1.000185
spiral with model c = 15 atomic units, start r = 1:
  r, time, formula (atomic units), turns, formula
  0.8  411.751  411.750  76.398  76.398
  0.5  738.282  738.281  173.619  173.619
  0.3  820.971  820.969  224.443  224.443
eccentricity at r = 0.3: 2.40e-03
inward/orbital speed there = 2.4042e-03
inward/orbital speed, formula = 2.4043e-03
all assertions hold
```
